# Effective pumping speed and purge time of a small ALD chamber: verification in Python

```python
# Result under test: a pump of speed S behind a line of conductance C gives
# the chamber an effective speed S_eff = S*C/(S+C); a stirred chamber of
# volume V is then purged as exp(-t/tau), with tau = V/S_eff = V/S + V/C.
# Units: L, s, Torr for the vacuum balance; SI for flow inside the line.
# p_c = chamber pressure, p_p = pump-inlet pressure, Q = throughput.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import jnp_zeros

S, C, V = 20.0, 5.0, 2.0
p_c, T = 1.0, 300.0
p_A0, reduction = 0.05, 1.0e4
torr = const.torr
liter = const.liter


def network(speed, conductance):
    """Solve line and pump flow equations for unit chamber pressure."""
    matrix = np.array([[1.0, conductance], [1.0, -speed]])
    return np.linalg.solve(matrix, [conductance, 0.0])


S_eff = S * C / (S + C)
tau = V / S_eff
p_p = p_c * C / (S + C)
Q = p_c * S_eff
t_clean = tau * np.log(reduction)

flow_unit, inlet_unit = network(S, C)
assert np.isclose(flow_unit, S_eff, rtol=1e-12)
assert np.isclose(inlet_unit * p_c, p_p, rtol=1e-12)
assert np.isclose(V / S + V / C, V / flow_unit, rtol=1e-12)

# Pump-down of two linked volumes; the pump-inlet volume is made small.
v_inlet = 1e-4
rates = np.array([[-C / V, C / V],
                  [C / v_inlet, -(C + S) / v_inlet]])
slow_time = -1.0 / np.max(np.linalg.eigvals(rates).real)
assert np.isclose(slow_time, tau, rtol=1e-4)

tau_double_pump = V / network(2 * S, C)[0]
tau_double_line = V / network(S, 2 * C)[0]
assert tau_double_line < tau_double_pump < tau

# Viscous line sized to have the given conductance at the operating point.
eta, length, molar_mass = 1.8e-5, 0.5, 0.028
p_mean = 0.5 * (p_c + p_p)
radius = (8 * eta * length * C * liter
          / (np.pi * p_mean * torr)) ** 0.25
area = np.pi * radius**2
Q_si = Q * torr * liter
profile = solve_ivp(
    lambda x, p: -8 * eta * Q_si / (np.pi * radius**4 * p),
    (0, length), [p_c * torr], rtol=1e-10, atol=1e-10)
assert np.isclose(profile.y[0, -1] / torr, p_p, rtol=1e-6)

# Nonlinear line law: conductance is proportional to mean pressure.
slope = C / p_mean


def viscous_outflow(pressure):
    inlet = (-S + np.sqrt(S**2 + (slope * pressure)**2)) / slope
    return S * inlet


def purge_rates(t, pressures):
    total = pressures.sum()
    outflow = viscous_outflow(total) * pressures / total
    return (np.array([0.0, Q]) - outflow) / V


purge = solve_ivp(purge_rates, (0, t_clean), [p_A0, p_c - p_A0],
                  t_eval=[0, tau, t_clean], rtol=1e-10, atol=1e-13)
left_tau = purge.y[0, 1] / p_A0
left_end = purge.y[0, 2] / p_A0
assert np.isclose(left_tau, np.exp(-1), rtol=1e-5)
assert np.isclose(left_end, 1 / reduction, rtol=1e-4)
assert np.allclose(purge.y.sum(axis=0), p_c, rtol=1e-7)

# Flow regime and corrections inside the line.
molar_flow = Q_si / (const.R * T)
mass_flow = molar_flow * molar_mass
sccm = molar_flow * const.R * 273.15 / const.atm * 1e6 * 60
reynolds = 2 * mass_flow / (np.pi * radius * eta)
mean_path = eta / (p_mean * torr) * np.sqrt(
    np.pi * const.R * T / (2 * molar_mass))
slip_gain = 4 * mean_path / radius
v_start, v_end = S_eff * liter / area, S * liter / area
mach_end = v_end / np.sqrt(1.4 * const.R * T / molar_mass)
inertia = (4 / 3 * mass_flow * (v_end - v_start) / area
           / ((p_c - p_p) * torr))
assert reynolds < 2000 and slip_gain < 0.2 and inertia < 0.2

# Hot chamber with the line and pump still at T: count molecules.
T_hot = 423.0
moles_hot = p_c * torr * V * liter / (const.R * T_hot)
tau_hot = moles_hot / molar_flow

# Pump-down with feed closed: fixed conductance versus viscous law.
p_low = 0.3
t_fixed = tau * np.log(p_c / p_low)
t_viscous = quad(lambda p: V / viscous_outflow(p), p_low, p_c)[0]
assert t_viscous > t_fixed

# Diffusive mixing from side to side in a flat cylindrical chamber.
R_cm = 10.0
height_cm = V * 1000 / (np.pi * R_cm**2)
D_atm = 0.1
D = D_atm * const.atm / (p_c * torr)
t_mix = R_cm**2 / (jnp_zeros(1, 1)[0]**2 * D)


def clean_time(matrix, start):
    """Time at which the first component reaches the target."""
    def excess(t):
        return np.log((expm(matrix * t) @ start)[0] * reduction)
    return brentq(excess, 0.0, 30.0)


# A pocket exchanges gas slowly with the main stirred volume.
V_pocket, exchange = 0.1, 0.1
V_main = V - V_pocket
pocket = np.array([
    [-(S_eff + exchange) / V_main, exchange / V_main],
    [exchange / V_pocket, -exchange / V_pocket]])
t_pocket = clean_time(pocket, np.array([1.0, 1.0]))

# Wall release; amounts are relative to the initial precursor gas.
wall_area = 2 * np.pi * R_cm**2 + 2 * np.pi * R_cm * height_cm
site_density, coverage, tau_wall = 1e15, 0.01, 5.0
gas_number = p_A0 * torr * V * liter / (const.k * T)
layer_ratio = site_density * wall_area / gas_number
load = coverage * layer_ratio
wall = np.array([[-1 / tau, 1 / tau_wall], [0, -1 / tau_wall]])
t_wall = clean_time(wall, np.array([1.0, load]))
tail = load * tau / (tau_wall - tau)
closed = ((1 - tail) * np.exp(-t_wall / tau)
          + tail * np.exp(-t_wall / tau_wall))
assert np.isclose(closed, 1 / reduction, rtol=1e-7)
assert t_pocket > t_clean and t_wall > t_clean

print(f"Pump speed S: {S:.1f} L/s")
print(f"Line conductance C: {C:.1f} L/s")
print(f"Chamber volume V: {V:.1f} L")
print(f"Effective speed S_eff: {S_eff:.3f} L/s")
print(f"Purge time constant tau: {tau:.3f} s")
print(f"Pump part V/S: {V/S:.3f} s")
print(f"Line part V/C: {V/C:.3f} s")
print(f"Tau from two-volume eigenvalue: {slow_time:.5f} s")
print(f"Tau with doubled pump speed: {tau_double_pump:.3f} s")
print(f"Tau with doubled conductance: {tau_double_line:.3f} s")
print(f"Chamber pressure: {p_c:.2f} Torr")
print(f"Pump-inlet pressure: {p_p:.2f} Torr")
print(f"Throughput: {Q:.2f} Torr L/s")
print(f"Gas, line and pump temperature: {T:.0f} K")
print(f"Nitrogen feed (273.15 K, 1 atm): {sccm:.0f} sccm")
print(f"Initial precursor pressure: {p_A0:.3f} Torr")
print(f"Fraction left after tau (simulation): {left_tau:.4f}")
print(f"Target reduction factor: {reduction:.0f}")
print(f"Ideal time to target: {t_clean:.2f} s")
print(f"Fraction left then (simulation): {left_end:.3e}")
print(f"Nitrogen viscosity, rough: {eta*1e6:.0f} uPa s")
print(f"Line length: {length:.2f} m")
print(f"Computed line diameter: {2*radius*1000:.1f} mm")
print(f"Mean pressure defining C: {p_mean:.2f} Torr")
print(f"Reynolds number in line: {reynolds:.0f}")
print(f"Mean free path at mean pressure: {mean_path*1e6:.0f} um")
print(f"Slip increase of C, estimate: {100*slip_gain:.1f} %")
print(f"Mach number at pump end: {mach_end:.2f}")
print(f"Momentum rise / pressure drop: {100*inertia:.1f} %")
print(f"Hot chamber temperature: {T_hot:.0f} K")
print(f"Tau with hot chamber, cool line: {tau_hot:.3f} s")
print(f"Pump-down end pressure: {p_low:.2f} Torr")
print(f"Pump-down time, fixed C: {t_fixed:.2f} s")
print(f"Pump-down time, viscous C: {t_viscous:.2f} s")
print(f"Chamber radius: {R_cm:.1f} cm")
print(f"Chamber height: {height_cm:.2f} cm")
print(f"Diffusivity at 1 atm, rough: {D_atm:.2f} cm2/s")
print(f"Diffusivity at chamber pressure: {D:.0f} cm2/s")
print(f"Side-to-side diffusion time: {t_mix:.2f} s")
print(f"Pocket volume, part of V: {V_pocket:.2f} L")
print(f"Pocket exchange flow: {exchange:.2f} L/s")
print(f"Time to target with pocket: {t_pocket:.2f} s")
print(f"Smooth wall area: {wall_area:.0f} cm2")
print(f"Monolayer density, rough: {site_density:.1e} cm^-2")
print(f"Initial precursor molecules in gas: {gas_number:.2e}")
print(f"Full monolayer / initial gas: {layer_ratio:.3f}")
print(f"Releasable wall coverage: {100*coverage:.1f} %")
print(f"Wall release time constant: {tau_wall:.1f} s")
print(f"Wall load / initial gas: {load:.2e}")
print(f"Slow-tail amplitude: {tail:.2e}")
print(f"Time to target with wall release: {t_wall:.2f} s")
print("all assertions hold")
```

It prints:

```
Pump speed S: 20.0 L/s
Line conductance C: 5.0 L/s
Chamber volume V: 2.0 L
Effective speed S_eff: 4.000 L/s
Purge time constant tau: 0.500 s
Pump part V/S: 0.100 s
Line part V/C: 0.400 s
Tau from two-volume eigenvalue: 0.50000 s
Tau with doubled pump speed: 0.450 s
Tau with doubled conductance: 0.300 s
Chamber pressure: 1.00 Torr
Pump-inlet pressure: 0.20 Torr
Throughput: 4.00 Torr L/s
Gas, line and pump temperature: 300 K
Nitrogen feed (273.15 K, 1 atm): 288 sccm
Initial precursor pressure: 0.050 Torr
Fraction left after tau (simulation): 0.3679
Target reduction factor: 10000
Ideal time to target: 4.61 s
Fraction left then (simulation): 1.000e-04
Nitrogen viscosity, rough: 18 uPa s
Line length: 0.50 m
Computed line diameter: 12.3 mm
Mean pressure defining C: 0.60 Torr
Reynolds number in line: 34
Mean free path at mean pressure: 84 um
Slip increase of C, estimate: 5.5 %
Mach number at pump end: 0.48
Momentum rise / pressure drop: 8.5 %
Hot chamber temperature: 423 K
Tau with hot chamber, cool line: 0.355 s
Pump-down end pressure: 0.30 Torr
Pump-down time, fixed C: 0.60 s
Pump-down time, viscous C: 1.13 s
Chamber radius: 10.0 cm
Chamber height: 6.37 cm
Diffusivity at 1 atm, rough: 0.10 cm2/s
Diffusivity at chamber pressure: 76 cm2/s
Side-to-side diffusion time: 0.39 s
Pocket volume, part of V: 0.10 L
Pocket exchange flow: 0.10 L/s
Time to target with pocket: 6.96 s
Smooth wall area: 1028 cm2
Monolayer density, rough: 1.0e+15 cm^-2
Initial precursor molecules in gas: 3.22e+18
Full monolayer / initial gas: 0.319
Releasable wall coverage: 1.0 %
Wall release time constant: 5.0 s
Wall load / initial gas: 3.19e-03
Slow-tail amplitude: 3.55e-04
Time to target with wall release: 6.46 s
all assertions hold
```
